# Parabolic Growth of a Spherical Crystal Limited by Solute Diffusion: a numerical check

```python
"""
Diffusion-limited growth of a sphere: R^2 = 2 D Omega t for small Omega.

R        crystal radius;  D  solute diffusivity;  t  time
c_s      solute concentration in the crystal
c_eq     matrix concentration at the interface;  c_inf  far from it
Omega    (c_inf - c_eq)/(c_s - c_eq), dimensionless supersaturation
K        growth constant of the full solution, R^2 = 2 K D t
w        (c - c_eq)/(c_s - c_eq), scaled concentration;  x = r/R

The full moving-boundary problem is simulated from a finite seed in a
uniform matrix and compared with the similarity solution and its limit.
Example: HfO2 crystals in dilute hafnium silicate, rough assumed values.
D and E_act together imply an Arrhenius prefactor of 2.5e6 cm^2/s, far
above the usual range, so the two temperature factors for D exaggerate
its temperature dependence and only illustrate the formula.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc, erfcx


def omega_of_K(K):
    return K * (1 - np.sqrt(np.pi * K / 2) * erfcx(np.sqrt(K / 2)))


def K_of_omega(omega):
    ratio = brentq(lambda s: omega_of_K(s * omega) / omega - 1,
                   1.0, 10.0, xtol=1e-13)
    return ratio * omega


def deficit(x, K):
    """Omega - w(x) in the similarity solution."""
    return K * np.exp(K / 2) * (np.exp(-K * x**2 / 2) / x
                                - np.sqrt(np.pi * K / 2)
                                * erfc(x * np.sqrt(K / 2)))


def omega_by_quadrature(K, beta=0.0):
    """Integrated gradient; matrix flow is beta*(dR/dt)*(R/r)^2.
    Integration variable u = R/r. Returns the concentration difference
    divided by c_s - (1-beta)*c_eq."""
    def integrand(u):
        return np.exp(-K * (u**-2 - 1) / 2 - beta * K * (u - 1))
    return K * quad(integrand, 0, 1, epsabs=1e-12, limit=200)[0]


def simulate(omega, n=300):
    """Moving-boundary diffusion in units R0 = D = 1.
    y = ln(r/R), d(tau) = dt/R^2; extra states ln(R^2) and t/R^2."""
    y = np.linspace(0, np.log(10 / np.sqrt(omega)), n + 1)
    h = y[1] - y[0]
    metric = np.exp(-2 * y[1:-1])

    def rhs(tau, state):
        w = np.concatenate(([0.0], state[:-2], [omega]))
        slope = (4 * w[1] - w[2]) / (2 * h)
        first = (w[2:] - w[:-2]) / (2 * h)
        second = (w[2:] - 2 * w[1:-1] + w[:-2]) / h**2
        dw = metric * (second + first) + slope * first
        return np.concatenate((dw, [2 * slope,
                                    1 - 2 * slope * state[-1]]))

    start = np.concatenate((np.full(n - 1, omega), [0.0, 0.0]))
    tau_end = 6 / omega
    sol = solve_ivp(rhs, (0, tau_end), start, method="BDF",
                    t_eval=np.geomspace(1e-3, tau_end, 1500),
                    rtol=1e-6, atol=1e-9)
    assert sol.success
    radius_sq = np.exp(sol.y[-2])
    time = sol.y[-1] * radius_sq
    w_end = np.concatenate(([0.0], sol.y[:-2, -1], [omega]))
    K_end = (4 * w_end[1] - w_end[2]) / (2 * h)
    return time, radius_sq, np.exp(y), w_end, K_end


# Symbolic test: both fields obey their differential equations.
r, t, D_sym, R_sym = sp.symbols("r t D R", positive=True)
root = sp.sqrt(D_sym * t)
field = (root / r * sp.exp(-r**2 / (4 * D_sym * t))
         - sp.sqrt(sp.pi) / 2 * sp.erfc(r / (2 * root)))


def laplacian(f):
    return sp.diff(f, r, 2) + 2 * sp.diff(f, r) / r


assert sp.simplify(sp.diff(field, t) - D_sym * laplacian(field)) == 0
assert sp.simplify(laplacian(1 - R_sym / r)) == 0

# Example inputs. Lengths in nm, energies in eV, times in s.
c_s, c_inf, c_eq = 2.8e22, 6.0e20, 5.0e19      # cm^-3
D = 4.0                                     # nm^2/s
anneal = 60.0                               # s
T = 1273.0                                  # K
R0 = 0.8                                    # nm
gamma = 2.0                                 # eV/nm^2
attach = 0.3                                # nm, D / attachment velocity
number_density = 1.0e16                     # cm^-3
volume_excess = 0.10                        # matrix over crystal volume
E_act = 5.0                                 # eV
T_use = 358.0                               # K

kB = constants.k / constants.e              # eV/K
omega = (c_inf - c_eq) / (c_s - c_eq)
K = K_of_omega(omega)
R_simple = np.sqrt(2 * D * omega * anneal)
R_full = np.sqrt(2 * D * K * anneal)

# Simulation against the similarity solution at three supersaturations.
rows = []
for om in (0.1, omega, 0.002):
    K_exact = K_of_omega(om)
    time, radius_sq, x, w, K_sim = simulate(om)
    K_mean = radius_sq[-1] / (2 * time[-1])
    assert abs(K_sim / K_exact - 1) < 5e-3    # second-order grid error
    assert abs(K_mean / K_exact - 1) < 5e-3
    assert np.max(np.abs(w - (om - deficit(x, K_exact)))) < 5e-3 * om
    assert abs(omega_by_quadrature(K_exact) / om - 1) < 1e-7
    stored = quad(lambda s: s**2 * deficit(s, K_exact), 1,
                  12 / np.sqrt(K_exact), limit=200)[0]
    assert abs(stored / ((1 - om) / 3) - 1) < 1e-6
    rows.append((om, K_mean / om, K_exact / om,
                 1 + np.sqrt(np.pi * om / 2)))
    if om == omega:
        R_seed_sim = R0 * np.sqrt(np.exp(np.interp(
            np.log(anneal * D / R0**2), np.log(time),
            np.log(radius_sq))))
assert rows[0][1] > rows[1][1] > rows[2][1] > 1
assert abs(rows[2][1] - 1) < 0.07

# The relative error of the simple law vanishes as sqrt(pi*Omega/2).
for om in (1e-4, 1e-6, 1e-8):
    scaled_error = (K_of_omega(om) / om - 1) / np.sqrt(np.pi * om / 2)
    assert abs(scaled_error - 1) < 2 * np.sqrt(om)

# Neglected effects in quasi-stationary form.
unit_volume = 1e21 / c_s                       # nm^3
cap_length = 2 * gamma * unit_volume / (kB * T)
R_crit = cap_length / np.log(c_inf / c_eq)
cell = (3 / (4 * np.pi * number_density * 1e-21))**(1 / 3)


def drive(R, cap=0.0, att=0.0, cell_radius=np.inf):
    """R*(dR/dt)/D with capillarity, slow attachment and depletion."""
    fraction = (R / cell_radius)**3
    far = (c_inf - c_s * fraction) / (1 - fraction)
    equilibrium = c_eq * np.exp(cap / R)
    surface = (equilibrium + att / R * far) / (1 + att / R)
    return (far - surface) / (c_s - surface)


def grow(duration, **effects):
    sol = solve_ivp(lambda s, R: D * drive(R, **effects) / R,
                    (0, duration), [R0], method="LSODA",
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y[0, -1]


R_seed = np.sqrt(R0**2 + 2 * D * omega * anneal)
assert abs(grow(anneal) / R_seed - 1) < 1e-6
assert R_seed_sim > R_seed
assert drive(0.99 * R_crit, cap=cap_length) < 0
assert drive(1.01 * R_crit, cap=cap_length) > 0
R_cap = grow(anneal, cap=cap_length)
R_att = grow(anneal, att=attach)
R_dep = grow(anneal, cell_radius=cell)
R_all = grow(anneal, cap=cap_length, att=attach, cell_radius=cell)
assert R_all < min(R_cap, R_att, R_dep) < R_seed
# Slow attachment adds a linear term to the parabola; the small change of
# interface concentration in the solute balance limits the agreement.
linear_law = R_att**2 - R0**2 + 2 * attach * (R_att - R0)
assert abs(linear_law / (2 * D * omega * anneal) - 1) < 0.01
R_final = cell * omega**(1 / 3)
assert abs(grow(1e5, cell_radius=cell) / R_final - 1) < 1e-4

# Flow caused by unequal solute volumes in matrix and crystal.
beta = -volume_excess
omega_flow = (c_inf - c_eq) / (c_s - (1 - beta) * c_eq)
K_flow = brentq(lambda k: omega_by_quadrature(k, beta) - omega_flow,
                0.5 * omega, 3 * omega, xtol=1e-13)
assert abs(K_flow / K - 1) < 0.02

hot_factor = np.exp(E_act / kB * (1 / T - 1 / (T + 10)))
use_factor = np.exp(E_act / kB * (1 / T - 1 / T_use))
cutoff = np.sqrt(1 + 2 * (1 - omega) / (3 * omega))
stationary_deficit = quad(lambda s: s**2 * omega / s, 1, cutoff)[0]
assert abs(stationary_deficit / ((1 - omega) / 3) - 1) < 1e-9

print("INPUTS (rough assumed values)")
print(f"c_s, HfO2 units in crystal: {c_s:.2e} cm^-3")
print(f"c_inf, far glass: {c_inf:.2e} cm^-3")
print(f"c_eq, glass at interface: {c_eq:.2e} cm^-3")
print(f"D: {D:.1f} nm^2/s")
print(f"anneal time: {anneal:.0f} s")
print(f"anneal temperature: {T:.0f} K")
print(f"seed radius R0: {R0:.2f} nm")
print(f"interface energy: {gamma:.1f} eV/nm^2")
print(f"attachment length: {attach:.2f} nm")
print(f"crystal number density: {number_density:.1e} cm^-3")
print(f"solute volume excess in glass: {100*volume_excess:.0f} %")
print(f"activation energy of D: {E_act:.1f} eV")
print(f"temperature of use: {T_use:.0f} K")
print("GROWTH FROM ZERO RADIUS")
print(f"Omega: {omega:.5f}")
print(f"R^2 = 2 D Omega t: {R_simple**2:.3f} nm^2")
print(f"R, simple law: {R_simple:.3f} nm")
print(f"dR/dt at end, simple law: {R_simple/(2*anneal):.4f} nm/s")
print(f"near-field time R^2/D: {R_simple**2/D:.2f} s")
print(f"growth time R^2/(D Omega): {R_simple**2/(D*omega):.1f} s")
print(f"K, full solution: {K:.5f}")
print(f"R, full solution: {R_full:.3f} nm")
print(f"R^2, full over simple: {K/omega:.4f}")
print(f"w/Omega at r=2R, full: {1-deficit(2.0, K)/omega:.4f}")
print(f"w/Omega at r=2R, stationary: {1-1/2.0:.4f}")
print(f"deficit cut-off radius: {cutoff*R_simple:.2f} nm")
print(f"sqrt(D t): {np.sqrt(D*anneal):.2f} nm")
print("K/Omega: simulation, full solution, first-order expansion")
for om, sim, exact, first in rows:
    print(f"Omega={om:.5f}: {sim:.4f}, {exact:.4f}, {first:.4f}")
print("GROWTH FROM THE SEED, RADIUS AT END OF ANNEAL")
print(f"quasi-stationary: {R_seed:.3f} nm")
print(f"full diffusion simulation: {R_seed_sim:.3f} nm")
print(f"with capillarity: {R_cap:.3f} nm")
print(f"with slow attachment: {R_att:.3f} nm")
print(f"with depletion by neighbours: {R_dep:.3f} nm")
print(f"with these three together: {R_all:.3f} nm")
print("OTHER LIMITS")
print(f"capillary length: {cap_length:.3f} nm")
print(f"critical radius: {R_crit:.3f} nm")
print(f"cell radius per crystal: {cell:.2f} nm")
print(f"final radius set by solute supply: {R_final:.2f} nm")
print(f"flow, change of R^2: {100*(K_flow/K-1):.3f} %")
print(f"D factor for 10 K hotter: {hot_factor:.3f}")
print(f"D(use)/D(anneal), extrapolated: {use_factor:.1e}")
print(f"mean solute spacing: {(c_inf*1e-21)**(-1/3):.2f} nm")
print(f"HfO2 units in seed: {4*np.pi*R0**3/(3*unit_volume):.0f}")
print("all assertions hold")
```

It prints:

```
INPUTS (rough assumed values)
c_s, HfO2 units in crystal: 2.80e+22 cm^-3
c_inf, far glass: 6.00e+20 cm^-3
c_eq, glass at interface: 5.00e+19 cm^-3
D: 4.0 nm^2/s
anneal time: 60 s
anneal temperature: 1273 K
seed radius R0: 0.80 nm
interface energy: 2.0 eV/nm^2
attachment length: 0.30 nm
crystal number density: 1.0e+16 cm^-3
solute volume excess in glass: 10 %
activation energy of D: 5.0 eV
temperature of use: 358 K
GROWTH FROM ZERO RADIUS
Omega: 0.01968
R^2 = 2 D Omega t: 9.445 nm^2
R, simple law: 3.073 nm
dR/dt at end, simple law: 0.0256 nm/s
near-field time R^2/D: 2.36 s
growth time R^2/(D Omega): 120.0 s
K, full solution: 0.02375
R, full solution: 3.377 nm
R^2, full over simple: 1.2070
w/Omega at r=2R, full: 0.5964
w/Omega at r=2R, stationary: 0.5000
deficit cut-off radius: 17.98 nm
sqrt(D t): 15.49 nm
K/Omega: simulation, full solution, first-order expansion
Omega=0.10000: 1.5976, 1.5976, 1.3963
Omega=0.01968: 1.2070, 1.2070, 1.1758
Omega=0.00200: 1.0588, 1.0589, 1.0560
GROWTH FROM THE SEED, RADIUS AT END OF ANNEAL
quasi-stationary: 3.176 nm
full diffusion simulation: 3.485 nm
with capillarity: 3.026 nm
with slow attachment: 2.968 nm
with depletion by neighbours: 3.134 nm
with these three together: 2.776 nm
OTHER LIMITS
capillary length: 1.302 nm
critical radius: 0.524 nm
cell radius per crystal: 28.79 nm
final radius set by solute supply: 7.77 nm
flow, change of R^2: 0.131 %
D factor for 10 K hotter: 1.427
D(use)/D(anneal), extrapolated: 2.6e-51
mean solute spacing: 1.19 nm
HfO2 units in seed: 60
all assertions hold
```
